# Dichroic sum rule and topological upper bound on the gap

## Statement

Let a two-dimensional insulator, such as a magnetically doped film, have filled bands of total Chern number $C$ and smallest direct gap $E_g$. Let $\sigma_H=(\sigma_{xy}-\sigma_{yx})/2$ be the antisymmetric part of its sheet conductivity. Under the premises below:

**1. Dichroic sum rule.**
$$\int_0^\infty \mathrm{Im}\,\sigma_H(\omega)\,\frac{d\omega}{\omega}=-\frac{C e^2}{4\hbar}. \tag{1}$$

**2. Bound on the quantum weight.** With $g_{ab}$ the quantum metric of the filled bands,
$$K\equiv 2\pi\int\frac{d^2k}{(2\pi)^2}\,\mathrm{tr}\,g(\mathbf k)\;\ge\;|C|. \tag{2}$$

**3. Bound on the gap.** If $C\neq 0$ and the film holds $n$ electrons of mass $m$ per unit area,
$$E_g\;\le\;\frac{2\pi\hbar^2 n}{mK}\;\le\;\frac{2\pi\hbar^2 n}{m|C|}. \tag{3}$$

For a lattice model the ratio $n/m$ in (3) is replaced by the weight $\Lambda$ defined in (10).

## Premises and conventions

- The electrons are independent and at zero temperature. The film is periodic in the plane; for an alloy this means that the random site occupation is replaced by an averaged periodic potential. Bloch states are labelled by the in-plane wavevector $\mathbf k$. Their dependence on the coordinate across the film and on spin is contained in the cell functions.
- $h(\mathbf k)$ is the Bloch Hamiltonian, with eigenstates $|u_j\rangle$ and energies $E_j$. The label $v$ runs over filled bands and $c$ over empty ones. At every $\mathbf k$, $E_c-E_v\ge E_g>0$, and $\omega_{cv}=(E_c-E_v)/\hbar$.
- In the continuum case
$$H=\frac{p^2}{2m}+V+\text{terms linear in }\mathbf p ,$$
where $V$ may contain an exchange field acting on the spin, and the linear terms may contain spin–orbit coupling.
- The electron charge is $-e$, with $e>0$. The field is uniform, weak and in the plane, $\mathbf E(t)=\mathrm{Re}(\boldsymbol{\mathcal E}e^{-i\omega t})$, and $\sigma_{ab}$ gives the current per unit width, $J_a=\mathrm{Re}(\sigma_{ab}\mathcal E_b e^{-i\omega t})$.
- $[dk]=d^2k/(2\pi)^2$, integrated over the Brillouin zone, and $\partial_a=\partial/\partial k_a$. The integrals over frequency that appear below are assumed to converge.

If the film has a threefold axis, its conductivity tensor commutes with a rotation by one third of a turn. It is then a combination of the unit tensor and the antisymmetric tensor, so $\sigma_{yx}=-\sigma_{xy}$ and $\sigma_H=\sigma_{xy}$.

## Geometry of the filled bands

Let $P=\sum_v|u_v\rangle\langle u_v|$. Differentiating $P^2=P$ gives $\partial_aP=(\partial_aP)P+P\,\partial_aP$. Multiplying this on both sides by $P$, or on both sides by $1-P$, shows that
$$P(\partial_aP)P=0,\qquad (1-P)(\partial_aP)(1-P)=0 .$$
Thus $\partial_aP$ connects filled states with empty states.

Differentiating $[h,P]=0$ and taking the element between $c$ and $v$ gives
$$(\partial_ah)_{cv}=-(E_c-E_v)(\partial_aP)_{cv}. \tag{4}$$

The velocity operator is $v^a=\partial_ah/\hbar$. Define the interband position element by $v^a_{cv}=i\omega_{cv}r^a_{cv}$. With (4) this is
$$r^a_{cv}=i(\partial_aP)_{cv},\qquad r^a_{vc}=(r^a_{cv})^* .$$

The quantum geometric tensor of the filled bands is
$$Q_{ab}=\sum_{v,c}r^a_{vc}r^b_{cv}=\mathrm{Tr}(P\,\partial_aP\,\partial_bP)=g_{ab}-\frac i2\Omega_{ab}. \tag{5}$$
It is Hermitian in $a,b$. Its real part $g_{ab}$ is the quantum metric, and $\Omega_{xy}=-2\,\mathrm{Im}\,Q_{xy}=i\,\mathrm{Tr}(P[\partial_xP,\partial_yP])$ is the Berry curvature. The Chern number is
$$C=\frac1{2\pi}\int d^2k\,\Omega_{xy},$$
an integer by Chern's theorem for a smooth set of isolated bands on the Brillouin torus.

## Absorption

Write $\mathbf A=\mathrm{Re}(\boldsymbol{\mathcal A}e^{-i\omega t})$ with $\mathbf E=-\partial_t\mathbf A$, so that $\boldsymbol{\mathcal E}=i\omega\boldsymbol{\mathcal A}$. Minimal coupling, $\mathbf p\to\mathbf p+e\mathbf A$ in the continuum or $\mathbf k\to\mathbf k+e\mathbf A/\hbar$ on a lattice, gives the first-order perturbation $e\,\mathbf v\cdot\mathbf A$.

The part that varies as $e^{-i\omega t}$ has amplitude $\tfrac12e\,\mathbf v\cdot\boldsymbol{\mathcal A}$. At resonance, $\omega=\omega_{cv}$, its matrix element is
$$\frac e2\,\mathbf v_{cv}\cdot\boldsymbol{\mathcal A}
=\frac e2\,i\omega_{cv}\,\mathbf r_{cv}\cdot\frac{\boldsymbol{\mathcal E}}{i\omega}
=\frac e2\,\mathbf r_{cv}\cdot\boldsymbol{\mathcal E}.$$

Fermi's golden rule, with energy $\hbar\omega$ taken up per transition, gives the absorbed power per area
$$\begin{aligned}
\mathcal P&=\int[dk]\sum_{v,c}\hbar\omega\,\frac{2\pi}{\hbar}\,\frac{e^2}{4}\,|\mathbf r_{cv}\cdot\boldsymbol{\mathcal E}|^2\,\delta(\hbar\omega_{cv}-\hbar\omega)\\
&=\frac{\pi e^2\omega}{2\hbar}\int[dk]\sum_{v,c}|\mathbf r_{cv}\cdot\boldsymbol{\mathcal E}|^2\,\delta(\omega_{cv}-\omega).
\end{aligned}$$

The time-averaged Joule heat is $\mathcal P=\tfrac12\mathcal E_a^*\,\sigma^{\rm abs}_{ab}\,\mathcal E_b$, where $\sigma^{\rm abs}=(\sigma+\sigma^\dagger)/2$. A Hermitian matrix is fixed by its quadratic form on all complex vectors, so for $\omega>0$
$$\sigma^{\rm abs}_{ab}(\omega)=\frac{\pi e^2\omega}{\hbar}\int[dk]\sum_{v,c}r^a_{vc}r^b_{cv}\,\delta(\omega_{cv}-\omega). \tag{6}$$

From the definition of $\sigma^{\rm abs}$, its diagonal elements are $\mathrm{Re}\,\sigma_{xx}$ and $\mathrm{Re}\,\sigma_{yy}$, and $\mathrm{Im}\,\sigma^{\rm abs}_{xy}=(\mathrm{Im}\,\sigma_{xy}-\mathrm{Im}\,\sigma_{yx})/2=\mathrm{Im}\,\sigma_H$.

## Proof of the dichroic sum rule

Divide (6) by $\omega$ and integrate. The delta function integrates to one for each pair of bands, and (5) gives
$$\int_0^\infty\sigma^{\rm abs}_{ab}\,\frac{d\omega}{\omega}=\frac{\pi e^2}{\hbar}\int[dk]\,Q_{ab}. \tag{7}$$

For the imaginary part of the $xy$ element,
$$\int[dk]\,\mathrm{Im}\,Q_{xy}=-\frac12\,\frac{1}{(2\pi)^2}\int d^2k\,\Omega_{xy}=-\frac12\,\frac{2\pi C}{4\pi^2}=-\frac{C}{4\pi}.$$
Multiplication by $\pi e^2/\hbar$ proves (1).

**Static Hall conductivity.** Suppose that $\sigma_H(\omega)$ is analytic in the upper half-plane, vanishes at infinity and is regular at $\omega=0$. The Kramers–Kronig relation at zero frequency, together with the oddness of $\mathrm{Im}\,\sigma_H$, then gives
$$\sigma_H(0)=\frac2\pi\int_0^\infty\mathrm{Im}\,\sigma_H\,\frac{d\omega}{\omega}=-\frac{Ce^2}{2\pi\hbar}=-\frac{Ce^2}{h}.$$
The dichroic integral thus carries the quantized Hall response.

## Proof of the bound on the quantum weight

The trace of (7), with the definition of $K$, is
$$\int_0^\infty\mathrm{Re}(\sigma_{xx}+\sigma_{yy})\,\frac{d\omega}{\omega}=\frac{\pi e^2}{\hbar}\,\frac{K}{2\pi}=\frac{e^2K}{2\hbar}. \tag{8}$$

Take circular fields along $\mathbf e_\pm=(1,\pm i)/\sqrt2$. The field of $\mathbf e_+$ is proportional to $(\cos\omega t,\sin\omega t)$ and turns from $x$ towards $y$. The corresponding absorptive conductivities are
$$\begin{aligned}
\sigma_\pm&=\mathbf e_\pm^\dagger\sigma^{\rm abs}\mathbf e_\pm
=\tfrac12\left[\sigma^{\rm abs}_{xx}+\sigma^{\rm abs}_{yy}\pm i(\sigma^{\rm abs}_{xy}-\sigma^{\rm abs}_{yx})\right]\\
&=\tfrac12\mathrm{Re}(\sigma_{xx}+\sigma_{yy})\mp\mathrm{Im}\,\sigma_H ,
\end{aligned}$$
because $\sigma^{\rm abs}_{xy}-\sigma^{\rm abs}_{yx}=2i\,\mathrm{Im}\,\sigma_H$. Integration with (1) and (8) yields
$$\int_0^\infty\sigma_\pm\,\frac{d\omega}{\omega}=\frac{e^2}{4\hbar}(K\pm C). \tag{9}$$

By (6), $\sigma_\pm$ is an integral of the non-negative terms $|\mathbf r_{cv}\cdot\mathbf e_\pm|^2\delta(\omega_{cv}-\omega)$ with a positive factor. Both sides of (9) are therefore non-negative, so $K+C\ge0$ and $K-C\ge0$. This is (2). Equality $K=|C|$ requires that the integrated absorption of one helicity vanish.

## The total optical weight

Multiplying the integrand of (8) by $\omega$ gives a second moment of the same spectrum. Define
$$\Lambda=\frac1{2\hbar^2}\int[dk]\,\mathrm{Tr}\left[P(\partial_x^2+\partial_y^2)h\right]. \tag{10}$$
The claim is
$$\int_0^\infty\mathrm{Re}(\sigma_{xx}+\sigma_{yy})\,d\omega=\pi e^2\Lambda. \tag{11}$$

To prove it, let $\mathcal T(\mathbf k)=\mathrm{Tr}(Ph)=\sum_vE_v$. Since $h$ does not connect filled with empty states, while $\partial_aP$ connects nothing else, $\mathrm{Tr}(h\,\partial_aP)=0$. Hence $\partial_a\mathcal T=\mathrm{Tr}(P\,\partial_ah)$. A second derivative and (4) give
$$\begin{aligned}
\partial_a^2\mathcal T&=\mathrm{Tr}(P\,\partial_a^2h)+\mathrm{Tr}(\partial_aP\,\partial_ah)\\
&=\mathrm{Tr}(P\,\partial_a^2h)-2\sum_{v,c}(E_c-E_v)|r^a_{cv}|^2 .
\end{aligned}$$

$\mathcal T$ is smooth, because the filled bands are isolated, and periodic in the reciprocal lattice. The integral of $\partial_a^2\mathcal T$ over the zone is therefore zero, which leaves
$$\int[dk]\sum_{v,c}(E_c-E_v)|r^a_{cv}|^2=\frac12\int[dk]\,\mathrm{Tr}(P\,\partial_a^2h). \tag{12}$$

Integrating the trace of (6) over $\omega$, and then using (12) and (10), gives
$$\frac{\pi e^2}{\hbar}\int[dk]\sum_{v,c}\omega_{cv}\sum_a|r^a_{cv}|^2=\frac{\pi e^2}{\hbar^2}\,\hbar^2\Lambda=\pi e^2\Lambda ,$$
which is (11).

**Continuum value.** Here $h(\mathbf k)$ follows from $H$ by $\mathbf p\to\mathbf p+\hbar\mathbf k$. The potential and the linear terms have no second derivative in $\mathbf k$, and the kinetic energy gives $\partial_x^2h=\partial_y^2h=\hbar^2/m$. Since $\int[dk]\,\mathrm{Tr}P=n$,
$$\Lambda=\frac1{2\hbar^2}\,\frac{2\hbar^2}{m}\,n=\frac nm .$$

## Proof of the bound on the gap

By (6) the absorption vanishes for $\hbar\omega<E_g$. Wherever it is nonzero, $1/\omega\le\hbar/E_g$. The integrand is non-negative, so (8) and (11) give
$$\frac{e^2K}{2\hbar}\le\frac{\hbar}{E_g}\int_0^\infty\mathrm{Re}(\sigma_{xx}+\sigma_{yy})\,d\omega=\frac{\pi e^2\hbar\Lambda}{E_g}.$$
For $C\ne0$, (2) makes $K$ positive, and rearrangement gives
$$E_g\le\frac{2\pi\hbar^2\Lambda}{K}\le\frac{2\pi\hbar^2\Lambda}{|C|}. \tag{13}$$
With $\Lambda=n/m$ this is (3). Since an indirect gap does not exceed the smallest direct gap, it obeys the same bound.

## Numerical illustration: a model of a Cr-doped (Bi,Sb)₂Te₃ film

Represent the film by one filled and one empty band on a square mesh of spacing $a$. With $\mathbf q=\mathbf ka$ and Pauli matrices $\boldsymbol\tau$, take $h=\mathbf d\cdot\boldsymbol\tau$ and
$$\mathbf d=t\left(\sin q_x,\ \sin q_y,\ \mu-2+\cos q_x+\cos q_y\right),\qquad \mu=\frac Mt .$$
The hopping energy $t=$ 0.25 eV and the mass energy $M=$ 0.05 eV are assumed parameters, so the results belong to this model. The mesh spacing need not be chosen: it cancels from $C$, $K$ and $\hbar^2\Lambda$, because $d^2k$ contributes $a^{-2}$ and the two derivatives contribute $a^2$.

**Gap.** Put $\varepsilon=|\mathbf d|/t$, $\alpha=1-\cos q_x$ and $\beta=1-\cos q_y$. Then $\sin^2q_x=2\alpha-\alpha^2$, likewise for $q_y$ and $\beta$, and
$$\begin{aligned}
\varepsilon^2&=2\alpha-\alpha^2+2\beta-\beta^2+(\mu-\alpha-\beta)^2\\
&=\mu^2+2(1-\mu)(\alpha+\beta)+2\alpha\beta .
\end{aligned}$$
For $0<\mu<1$ every term is non-negative and the minimum lies at $\mathbf q=0$. The band separation is $2|\mathbf d|$, so $E_g=2M=$ 100 meV.

**Geometry.** With $\mathbf n=\mathbf d/|\mathbf d|$ the filled band has $P=(1-\mathbf n\cdot\boldsymbol\tau)/2$. Inserting this in (5), with derivatives now taken in $\mathbf q$, gives
$$\mathrm{tr}\,g=\tfrac14\left(|\partial_x\mathbf n|^2+|\partial_y\mathbf n|^2\right),\qquad
\Omega_{xy}=\tfrac12\,\mathbf n\cdot(\partial_x\mathbf n\times\partial_y\mathbf n).$$

Since $|\partial_x\mathbf d|=|\partial_y\mathbf d|=t$ and $|\partial_a\mathbf n|^2=|\partial_a\mathbf d|^2/|\mathbf d|^2-(\mathbf d\cdot\partial_a\mathbf d)^2/|\mathbf d|^4$, these become
$$\mathrm{tr}\,g=\frac1{2\varepsilon^2}-\frac{\sin^2q_x(2-\mu-\cos q_y)^2+\sin^2q_y(2-\mu-\cos q_x)^2}{4\varepsilon^4},$$
$$\Omega_{xy}=\frac{\cos q_x+\cos q_y-(2-\mu)\cos q_x\cos q_y}{2\varepsilon^3}.$$

Exchange of $q_x$ and $q_y$ maps $|\partial_x\mathbf n|^2$ into $|\partial_y\mathbf n|^2$, so both contribute equally to $K$. Put $B=2(2-\mu-\cos q_y)$ and $A=\mu^2+2(1-\mu)(1-\cos q_y)+B$. Then $\varepsilon^2=A-B\cos q_x$ and
$$\tfrac14|\partial_x\mathbf n|^2=\frac1{4\varepsilon^2}-\frac{B^2\sin^2q_x}{16\,\varepsilon^4}
=\frac1{16}\left[1+\frac{4-A}{\varepsilon^2}+B\,\partial_x\frac{\sin q_x}{\varepsilon^2}\right].$$
The last term integrates to zero over a period of $q_x$. With $\int_{-\pi}^{\pi}dq_x/(A-B\cos q_x)=2\pi/\sqrt{A^2-B^2}$ this leaves
$$K=\frac14\int_0^\pi dq_y\left[1+\frac{4-A}{\sqrt{A^2-B^2}}\right].$$

Numerical integration gives $C=1$ and $K=$ 1.20, in accord with (2). The magnitude of the dichroic integral (1) is 6.09 × 10⁻⁵ S. By (9), the integral of $\sigma_-/\omega$ is 0.0894 times that of $\sigma_+/\omega$.

**Optical weight.** Here $\mathrm{Tr}(P\,\partial_a^2h)=-\mathbf n\cdot\partial_a^2\mathbf d$, and (10) becomes
$$2\pi\hbar^2\Lambda=\frac{t}{4\pi}\int d^2q\,\frac{2-(2-\mu)(\cos q_x+\cos q_y)+2\cos q_x\cos q_y}{\varepsilon}.$$
The integral gives $2\pi\hbar^2\Lambda=$ 602 meV. The chain (13) then reads
$$E_g\le\frac{2\pi\hbar^2\Lambda}{K}\le\frac{2\pi\hbar^2\Lambda}{|C|},$$
with the values 100 meV, 503 meV and 602 meV from left to right.

**Continuum counterpart.** A film described by the continuum Hamiltonian, with the same $E_g$ and $|C|=1$ and with $m$ the free-electron mass, must by (3) satisfy $n\ge mE_g/(2\pi\hbar^2)$. It must therefore hold at least 2.09 × 10¹³ electrons per cm².